# Comment on adding Rosseland conductivity locally in an optically thin ceramic coating: verification in Python

```python
# RESULT UNDER TEST: radiation in a plane ceramic layer obeys a non-local law,
#   q_r(t) = 2 * integral E3(|t-t'|) (-dS(t')),  wall jumps included.
# It reduces to the Rosseland conductivity 16 n^2 sigma T^3/(3 beta) only in a
# thick layer; in a thin one the walls fix the flux, whatever the gradient.
# Symbols: kappa absorption, scat isotropic scattering, beta their sum (1/m);
# t = beta*x, tau = beta*L; E = n^2 sigma T^4; S source function (flux units);
# J1, J2 fluxes leaving the walls; e1, e2 wall emissivities into the ceramic;
# k_c phonon conductivity; k_rad = (mean radiative flux)*L/(T1-T2).
import numpy as np
from scipy.constants import sigma, h, hbar, c, k as kB, Wien
from scipy.integrate import quad, trapezoid
from scipy.special import expn


def ray_operators(kappa, scat, L, e1, e2, cells=120, angles=16):
    """Matrices giving (S,J1,J2), flux and mean intensity from nodal E."""
    beta = kappa + scat
    albedo = scat / beta
    node, weight = np.polynomial.legendre.leggauss(angles)
    mu, w = (node + 1) / 2, weight / 2
    a = beta * L / cells / mu
    decay = np.exp(-a)[:, None]
    g = (-np.expm1(-a) / a)[:, None]
    upstream, local = g - decay, 1 - g      # exact for linear S in a cell
    size = cells + 3
    unit = np.eye(size)
    fwd = np.zeros((cells + 1, angles, size))
    back = np.zeros_like(fwd)
    fwd[0, :, cells + 1] = 1
    back[cells, :, cells + 2] = 1
    for j in range(cells):
        fwd[j+1] = fwd[j]*decay + upstream*unit[j] + local*unit[j+1]
        m = cells - j
        back[m-1] = back[m]*decay + upstream*unit[m] + local*unit[m-1]
    mean = 0.5 * np.einsum('m,jms->js', w, fwd + back)
    flux = 2 * np.einsum('m,jms->js', w * mu, fwd - back)
    A = np.eye(size)
    A[:cells+1] -= albedo * mean
    A[cells+1] -= (1 - e1) * 2 * np.einsum('m,ms->s', w * mu, back[0])
    A[cells+2] -= (1 - e2) * 2 * np.einsum('m,ms->s', w * mu, fwd[-1])
    B = np.zeros((size, cells + 1))
    B[:cells+1] = (1 - albedo) * np.eye(cells + 1)
    B[cells+1, 0], B[cells+2, -1] = e1, e2
    response = np.linalg.solve(A, B)
    return response, flux @ response, mean @ response


def coupled(kappa, scat, L, e1, e2, k_c, T1, T2, n, cells=120):
    """Newton solution of steady conduction plus ray transport."""
    response, Q, M = ray_operators(kappa, scat, L, e1, e2, cells)
    x = np.linspace(0, L, cells + 1)
    T = T1 + (T2 - T1) * x / L
    diff = np.eye(cells + 1)[:-1] - np.eye(cells + 1)[1:]
    conduction = k_c * cells / L * diff
    face_rad = 0.5 * (Q[:-1] + Q[1:])
    converged = False
    for _ in range(30):
        E = n**2 * sigma * T**4
        face = conduction @ T + face_rad @ E
        jac = conduction + face_rad * (4 * n**2 * sigma * T**3)
        step = np.linalg.solve(np.diff(jac, axis=0)[:, 1:-1], -np.diff(face))
        T[1:-1] += step
        if np.max(np.abs(step)) < 1e-6:
            converged = True
            break
    assert converged
    E = n**2 * sigma * T**4
    q = Q @ E
    q_mean = trapezoid(q, x) / L
    return dict(x=x, T=T, E=E, q=q, v=response @ E, mean=M @ E, Q=Q,
                q_mean=q_mean, k_rad=q_mean * L / (T1 - T2))


def kernel_flux(v, tau):
    """Flux from the E3 kernel acting on the source-function differences."""
    S, J1, J2 = v[:-2], v[-2], v[-1]
    t = np.linspace(0, tau, len(S))
    u = t[None, :] - t[:, None]
    area = np.sign(u) * (1/3 - expn(4, np.abs(u)))
    slope = -np.diff(S) / np.diff(t)
    return 2 * (np.diff(area, axis=1) @ slope + (J1 - S[0]) * expn(3, t)
                + (S[-1] - J2) * expn(3, tau - t))


def rosseland_mean(beta, T1, T2, n):
    """Average of 16 n^2 sigma T^3/(3 beta) between T2 and T1."""
    return quad(lambda T: 16*n**2*sigma*T**3/(3*beta), T2, T1)[0] / (T1 - T2)


# Chosen inputs: rough values for a lightly scattering zirconia coating
L, T1, T2, n, k_c = 150e-6, 1500.0, 1300.0, 2.1, 1.5
kappa, scat, e1, e2 = 100.0, 2000.0, 0.9, 0.7
beta = kappa + scat
tau = beta * L
dT, Tm = T1 - T2, (T1 + T2) / 2
E1, E2 = n**2 * sigma * T1**4, n**2 * sigma * T2**4
wall = 1/e1 + 1/e2 - 1

# Emissive power inside the ceramic, by counting modes at speed c/n
speed = c / n
scale = kB * Tm / (hbar * speed)
planck = quad(lambda y: y**3 / np.expm1(y), 0, 60)[0]
counted = speed / 4 * hbar * speed / np.pi**2 * scale**4 * planck
assert abs(counted / (n**2 * sigma * Tm**4) - 1) < 1e-6

# Kernel area and the fraction of diffuse light crossing without collision
area = 4 * quad(lambda s: expn(3, s), 0, np.inf)[0]
assert abs(area - 4/3) < 1e-7
crossing = 2 * quad(lambda m: m * np.exp(-tau / m), 0, 1)[0]
assert abs(crossing - 2 * expn(3, tau)) < 1e-8

# Coupled example; ray flux against kernel flux, also for other layers
sol = coupled(kappa, scat, L, e1, e2, k_c, T1, T2, n)
kernel_error = np.max(np.abs(kernel_flux(sol['v'], tau) / sol['q'] - 1))
assert kernel_error < 2e-4
for ka, sc in ((2000.0, 100.0), (10000.0, 10000.0)):
    other = coupled(ka, sc, L, e1, e2, k_c, T1, T2, n)
    err = np.abs(kernel_flux(other['v'], (ka + sc) * L) - other['q'])
    assert np.max(err) < 5e-4 * np.max(other['q'])

# Energy exchange in the hot half, and grid refinement
half = len(sol['x']) // 2 + 1
gain = trapezoid(4*kappa*(sol['E'] - sol['mean'])[:half], sol['x'][:half])
change = sol['q'][half-1] - sol['q'][0]
assert abs(gain / change - 1) < 5e-3
coarse = coupled(kappa, scat, L, e1, e2, k_c, T1, T2, n, cells=60)
assert abs(coarse['k_rad'] / sol['k_rad'] - 1) < 1e-3

# Bounds for a descending source function
S, J1, J2 = sol['v'][:-2], sol['v'][-2], sol['v'][-1]
assert np.all(np.diff(np.concatenate(([J1], S, [J2]))) < 0)
low = 2 * (1/3 - expn(4, tau)) / tau
high = 4 * (1/3 - expn(4, tau/2)) / tau
mean_ratio = sol['q_mean'] / (J1 - J2)
assert low < mean_ratio < high < 4 / (3 * tau)

# Closed ratio for black walls, pure absorption and a nearly linear E
def ratio_formula(depth):
    return 1 - 3 / depth * (0.25 - expn(5, depth))


for depth in (0.1, 1.0, 10.0):
    b = depth / L
    r = coupled(b, 0.0, L, 1.0, 1.0, 1e4, Tm + 1, Tm - 1, n)
    measured = r['k_rad'] / rosseland_mean(b, Tm + 1, Tm - 1, n)
    assert abs(measured / ratio_formula(depth) - 1) < 2e-3
assert abs(ratio_formula(0.01) / (0.75 * 0.01) - 1) < 0.01

# Thick and thin limits of the full solution
thick = coupled(100/L, 0.0, L, 1.0, 1.0, k_c, T1, T2, n)
thick_ratio = thick['k_rad'] / rosseland_mean(100/L, T1, T2, n)
assert abs(thick_ratio - 1) < 0.02
thin = coupled(5e-4/L, 5e-4/L, L, e1, e2, k_c, T1, T2, n)
thin_limit = (E1 - E2) / wall
assert np.max(np.abs(thin['q'] / thin_limit - 1)) < 2e-3

# Approximate wall-plus-diffusion estimate: measure its error
bridge_errors = []
for depth in (0.1, 0.5, 1.0, 3.0, 10.0):
    _, Q, _ = ray_operators(0.0, depth/L, L, 1.0, 1.0)
    E_line = np.linspace(E1, E2, Q.shape[1])
    actual = np.mean(Q @ E_line) / (E1 - E2)
    bridge_errors.append(1 / (1 + 0.75 * depth) / actual - 1)
assert max(np.abs(bridge_errors)) < 0.04
bridge = (E1 - E2) / (wall + 0.75 * tau)
assert abs(bridge / sol['q_mean'] - 1) < 0.04

# Same end temperatures, but an isothermal middle third
x = sol['x']
T_line = T1 - dT * x / L
T_flat = np.interp(x / L, [0, 1/3, 2/3, 1], [T1, Tm, Tm, T2])
mid = len(x) // 2


def middle_fluxes(Q):
    return [(Q @ (n**2 * sigma * T**4))[mid] for T in (T_line, T_flat)]


q_line, q_flat = middle_fluxes(sol['Q'])
assert abs(q_flat / q_line - 1) < 0.02
_, Q_abs, _ = ray_operators(beta, 0.0, L, e1, e2)
a_line, a_flat = middle_fluxes(Q_abs)
assert abs(a_flat / a_line - 1) < 0.10
k_mid = 16 * n**2 * sigma * Tm**3 / (3 * beta)
ross_line = -k_mid * np.gradient(T_line, x)[mid]
ross_flat = -k_mid * np.gradient(T_flat, x)[mid]
assert abs(ross_flat) < 1e-6 * ross_line

k_R = rosseland_mean(beta, T1, T2, n)
q_cond = k_c * dT / L
q_true = q_cond + sol['q_mean']
q_wrong = q_cond + k_R * dT / L
bend = np.max(np.abs(sol['T'] - T_line))

# Sizes of effects left out of the example
cutoff = 5e-6


def window_fraction(T):
    y0 = h * c / (cutoff * kB * T)
    return quad(lambda y: y**3 / np.expm1(y), y0, 60)[0] / planck


window = (window_fraction(T1)*E1 - window_fraction(T2)*E2) / (E1 - E2)
T_sur = 1800.0
bare = sigma * (T_sur**4 - T2**4)
double = coupled(kappa, 2*scat, L, e1, e2, k_c, T1, T2, n)
waves = L * n / (Wien / Tm)
strong = coupled(kappa, 30000.0, L, e1, e2, k_c, T1, T2, n)

print(f"thickness {L*1e6:.0f} um; faces {T1:.0f} K and {T2:.0f} K")
print(f"refractive index {n:.1f}; phonon k_c {k_c:.2f} W/(m K)")
print(f"absorption {kappa:.0f} 1/m; scattering {scat:.0f} 1/m")
print(f"emissivities: hot {e1:.1f}, metal {e2:.1f}")
print(f"transport length 1/beta {1e6/beta:.0f} um; tau {tau:.3f}")
print(f"diffuse light crossing uncollided {crossing:.3f}")
print(f"E1 {E1/1e3:.1f} kW/m2; E2 {E2/1e3:.1f} kW/m2")
print(f"wall resistance factor 1/e1+1/e2-1 {wall:.3f}")
print(f"thin-limit radiative flux {thin_limit/1e3:.1f} kW/m2")
print(f"ray-solution mean radiative flux {sol['q_mean']/1e3:.1f} kW/m2")
print(f"wall-plus-diffusion estimate {bridge/1e3:.1f} kW/m2")
print(f"estimate error in example {100*(bridge/sol['q_mean']-1):.2f} %")
print(f"largest error, black scattering tests "
      f"{100*max(np.abs(bridge_errors)):.2f} %")
print(f"J1 {J1/1e3:.1f} kW/m2; J2 {J2/1e3:.1f} kW/m2")
print(f"mean q_r/(J1-J2) {mean_ratio:.4f}")
print(f"its bounds {low:.4f} to {high:.4f}; Rosseland {4/(3*tau):.3f}")
print(f"Rosseland k_R, averaged {k_R:.3f} W/(m K)")
print(f"actual k_rad {sol['k_rad']:.3f} W/(m K)")
print(f"overestimate k_R/k_rad {k_R/sol['k_rad']:.2f}")
print(f"conductive part of flux {q_cond/1e6:.3f} MW/m2")
print(f"total flux, ray solution {q_true/1e6:.3f} MW/m2")
print(f"total flux, Rosseland added {q_wrong/1e6:.3f} MW/m2")
print(f"total-flux overestimate {100*(q_wrong/q_true-1):.1f} %")
print(f"largest departure from linear T {bend:.3f} K")
print("Middle radiative flux, kW/m2: linear T, isothermal middle")
print(f"  ray solution {q_line/1e3:.1f}, {q_flat/1e3:.1f}")
print(f"  all-absorbing layer {a_line/1e3:.1f}, {a_flat/1e3:.1f}")
print(f"  local Rosseland {ross_line/1e3:.1f}, {abs(ross_flat)/1e3:.1f}")
print("Black absorbing layer: tau, k_rad/k_R")
for depth in (0.1, 1.0, 10.0):
    print(f"  {depth:.1f}, {ratio_formula(depth):.4f}")
print(f"full solution at tau 100: k_rad/k_R {thick_ratio:.4f}")
print("Thickness um, tau, k_rad W/(m K), k_rad/k_R")
for size in (50e-6, 150e-6, 500e-6, 1500e-6, 15000e-6):
    r = coupled(kappa, scat, size, e1, e2, k_c, T1, T2, n)
    print(f"  {size*1e6:.0f}, {beta*size:.3f}, {r['k_rad']:.3f}, "
          f"{r['k_rad']/k_R:.3f}")
k_strong = rosseland_mean(kappa + 30000.0, T1, T2, n)
print(f"scattering 30000 1/m: tau {(kappa+30000.0)*L:.2f}")
print(f"  k_rad {strong['k_rad']:.4f}, k_R {k_strong:.4f} W/(m K)")
print(f"scattering doubled: k_rad {double['k_rad']:.3f} W/(m K)")
print(f"  k_R {rosseland_mean(kappa+2*scat, T1, T2, n):.3f} W/(m K)")
print(f"flux share below {cutoff*1e6:.0f} um edge {window:.3f}")
print(f"  k_rad with that share only {window*sol['k_rad']:.3f} W/(m K)")
print(f"bare face, black surroundings {T_sur:.0f} K:")
print(f"  upper bound on their net radiation to metal {bare/1e3:.1f} kW/m2")
print(f"10 % uncertainty of k_c {0.1*k_c:.2f} W/(m K)")
print(f"thickness in peak wavelengths inside ceramic {waves:.0f}")
print("all good")
```

Printed output:

```
thickness 150 um; faces 1500 K and 1300 K
refractive index 2.1; phonon k_c 1.50 W/(m K)
absorption 100 1/m; scattering 2000 1/m
emissivities: hot 0.9, metal 0.7
transport length 1/beta 476 um; tau 0.315
diffuse light crossing uncollided 0.586
E1 1265.9 kW/m2; E2 714.2 kW/m2
wall resistance factor 1/e1+1/e2-1 1.540
thin-limit radiative flux 358.3 kW/m2
ray-solution mean radiative flux 306.6 kW/m2
wall-plus-diffusion estimate 310.7 kW/m2
estimate error in example 1.32 %
largest error, black scattering tests 3.28 %
J1 1231.9 kW/m2; J2 843.8 kW/m2
mean q_r/(J1-J2) 0.7901
its bounds 0.7673 to 0.8685; Rosseland 4.233
Rosseland k_R, averaged 1.752 W/(m K)
actual k_rad 0.230 W/(m K)
overestimate k_R/k_rad 7.62
conductive part of flux 2.000 MW/m2
total flux, ray solution 2.307 MW/m2
total flux, Rosseland added 4.335 MW/m2
total-flux overestimate 88.0 %
largest departure from linear T 0.063 K
Middle radiative flux, kW/m2: linear T, isothermal middle
  ray solution 307.7, 306.5
  all-absorbing layer 362.4, 339.0
  local Rosseland 2323.6, 0.0
Black absorbing layer: tau, k_rad/k_R
  0.1, 0.0705
  1.0, 0.4614
  10.0, 0.9250
full solution at tau 100: k_rad/k_R 0.9916
Thickness um, tau, k_rad W/(m K), k_rad/k_R
  50, 0.105, 0.085, 0.048
  150, 0.315, 0.230, 0.131
  500, 1.050, 0.588, 0.336
  1500, 3.150, 1.075, 0.614
  15000, 31.500, 1.663, 0.949
scattering 30000 1/m: tau 4.51
  k_rad 0.0832, k_R 0.1222 W/(m K)
scattering doubled: k_rad 0.203 W/(m K)
  k_R 0.897 W/(m K)
flux share below 5 um edge 0.910
  k_rad with that share only 0.209 W/(m K)
bare face, black surroundings 1800 K:
  upper bound on their net radiation to metal 433.3 kW/m2
10 % uncertainty of k_c 0.15 W/(m K)
thickness in peak wavelengths inside ceramic 152
all good
```
